# Work function of a degenerate n-type gate: comments on the formula

**The annotated lines.** For free-electron concentration $N$ in $g$ equivalent parabolic valleys of isotropic mass $m$,

$$N=N_c\,\mathcal F_{1/2}(\eta),\qquad \eta=\frac{E_F-E_c}{kT},\qquad N_c=2g\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2},$$

$$\eta=\ln\frac{N}{N_c}+\frac{N}{\sqrt8\,N_c}-\dots\ \ (N\ll N_c),\qquad E_F-E_c\to E_0=\frac{\hbar^2}{2m}\left(\frac{3\pi^2N}{g}\right)^{2/3}\ \ (N\gg N_c),$$

$$\phi=\chi+\frac{\Delta E_c}{q}-\frac{E_F-E_c}{q}.$$

Here $\mathcal F_{1/2}$ carries the factor $1/\Gamma(3/2)$, $g$ does not include spin, $q>0$, and $\phi$ and $\chi$ are in volts.

**Comment 1, on "$+\Delta E_c/q$": which edge?** Let $E_{c0}$ be the band edge before gap narrowing, so that $q\chi=E_{vac}-E_{c0}$. Narrowing moves the edge rigidly down to $E_c=E_{c0}-\Delta E_c$, with $m$ and $E_{vac}$ unchanged. Then

$$q\phi=E_{vac}-E_F=(E_{vac}-E_{c0})+(E_{c0}-E_c)-(E_F-E_c),$$

which is the last annotated line. The filling energy $E_F-E_c$ starts at the shifted edge. Measuring it from $E_{c0}$ and still adding $\Delta E_c$ would count the shift twice.

**Comment 2, on "$N=N_c\mathcal F_{1/2}$": a model with one mode.** Take a cell of length $d$, periodic along $z$ and extended along $x$ and $y$. The allowed values are $k_z=2\pi j/d$ with integer $j$. Keep the mode $j=0$ alone. Its density of states per area is the constant $gm/(\pi\hbar^2)$ above $E_c$, and the Fermi integral is elementary:

$$N=N_1\ln(1+e^{\eta}),\qquad N_1=\frac{gmkT}{\pi\hbar^2d}.$$

With $v=N/N_1$ this inverts in closed form:

$$E_F-E_c=kT\ln(e^{v}-1).$$

The model takes over $\chi$ and $\Delta E_c$, so its work function is

$$\phi_1=\chi+\frac{\Delta E_c}{q}-\frac{kT}{q}\ln(e^{v}-1).$$

**Comment 3, on "$\sqrt8$": where the coefficient comes from.** For $z=e^\eta<1$, expanding the Fermi function gives the density in units of $N_1$ or $N_c$ as

$$u=z-\frac{z^2}{2^s}+\frac{z^3}{3^s}-\dots,$$

with $s=1$ for one mode and $s=3/2$ for the bulk. Inverting and taking the logarithm gives

$$\eta=\ln u+\frac{u}{2^{s}}+\left(\frac{3}{2\cdot4^{s}}-\frac1{3^{s}}\right)u^2+\dots$$

| | linear coefficient | quadratic coefficient |
|---|---|---|
| one mode, $s=1$ | $1/2$ | $1/24$ |
| bulk, $s=3/2$ | $1/\sqrt8$ | $3/16-\sqrt3/9$ |

The linear term is the first effect of Pauli exclusion and raises $E_F$ in both cases. The bulk quadratic coefficient is −0.00495, which accounts for the minus sign in the annotated series.

**Comment 4, on "$\to$": the limit belongs to the function, not to the truncated series.** In the one-mode model,

$$\ln(e^v-1)=v+\ln(1-e^{-v})\to v\qquad(v\to\infty).$$

The small-$v$ series of the same function is $\ln v$ plus the power series of $\ln[(e^v-1)/v]$. The nearest singularities of the latter are at $v=\pm2\pi i$, so the power series diverges for $v>2\pi$. The closed form passes through this value smoothly. At high density the inverse function has to be evaluated directly or by its degenerate limit.

**Comment 5, on "$N^{2/3}$": a cell that reproduces it.** At $T=0$ the single mode fills a disc of radius $k_1$, with $Nd=gk_1^2/(2\pi)$. The bulk fills a sphere of radius $k_0$ in each valley, with $N=gk_0^3/(3\pi^2)$. Setting $k_1=k_0$ fixes the cell length:

$$d=\frac{3\pi}{2k_0},\qquad k_0=\left(\frac{3\pi^2N}{g}\right)^{1/3}.$$

The next modes, $j=\pm1$, start at $k_z=2\pi/d=4k_0/3$, hence at the energy $16E_0/9$. This lies above $E_0$, so these modes are empty at $T=0$. The one-mode cell therefore has the bulk Fermi energy $E_0$ for every $N$, $g$ and $m$.

At fixed $d$ the one-mode Fermi energy is proportional to $N$. The matched length varies as $N^{-1/3}$, so $Nd$ varies as $N^{2/3}$, and the bulk exponent follows.

**Comment 6: numbers for an indium tin oxide gate.** The gate has 5 × 10²⁰ cm⁻³ free electrons at 300 K. The model electrode has these assumed parameters: number of valleys $g=$ 1, mass $m=$ 0.35 $m_e$, affinity $\chi=$ 4.8 V and edge shift $\Delta E_c=$ 0.2 eV. The results below belong to this model.

The effective density is $N_c=$ 5.20 × 10¹⁸ cm⁻³, so $N/N_c=$ 96.2. The matched cell has $d=$ 1.92 nm and $v=$ 25.4.

| relation between $N$ and $E_F$ | $E_F-E_c$ (eV) | $\phi$ (V) |
|---|---|---|
| one mode, closed form | 0.6563 | 4.3437 |
| bulk, $\mathcal F_{1/2}$ inverted numerically | 0.6555 | 4.3445 |
| bulk, degenerate limit $E_0$ | 0.6563 | 4.3437 |

At the one-mode Fermi level, the modes $j=\pm1$ would add a fraction 2.1 × 10⁻¹⁰ to the electron density.

**Comment 7: why the first two rows differ.** For $kT\ll E_0$ the Sommerfeld expansion of the bulk relation gives

$$E_F-E_c=E_0-\frac{\pi^2}{12}\frac{(kT)^2}{E_0}+\dots$$

The correction shown amounts to 0.838 meV here. It arises because the bulk density of states rises with energy. The density of states of one mode is constant, and its closed form gives $E_0+kT\ln(1-e^{-E_0/kT})$, with no power-law correction in $kT/E_0$.

**Comment 8: what the truncated series would do to the flat-band voltage.** At this density the first two terms of the bulk series give $E_F-E_c=$ 0.998 eV. Including the quadratic term gives −0.187 eV, which has the wrong sign.

With the gate voltage referred to the substrate, $V_{FB}$ contains $\phi$ with coefficient $+1$. For unchanged substrate and oxide charges, the two-term series therefore places $V_{FB}$ too low by 0.342 V.

**Comment 9: from one mode back to the bulk.** Restoring all modes gives

$$N=N_1\sum_{j=-\infty}^{\infty}\ln\left(1+e^{\eta-\varepsilon j^2}\right),\qquad \varepsilon=\frac{\hbar^2(2\pi/d)^2}{2mkT}.$$

As $d\to\infty$, $\varepsilon\to0$ and the sum becomes an integral over $j$. Integration by parts and the substitution $t=\varepsilon j^2$ turn it into

$$N_1\frac{2}{\sqrt\varepsilon}\int_0^\infty\frac{\sqrt t\,dt}{1+e^{t-\eta}}=N_1\sqrt{\frac{\pi}{\varepsilon}}\,\mathcal F_{1/2}(\eta)=N_c\,\mathcal F_{1/2}(\eta).$$

The length $d$ cancels in the last step. For an assumed cell length of 40 nm, the mode sum at the bulk Fermi level gives 1.00001 times the prescribed $N$.

**Comment 10: which way doping moves $\phi$.** In the degenerate limit,

$$q\frac{d\phi}{d\ln N}=\frac{d\Delta E_c}{d\ln N}-\frac{2E_0}{3}.$$

Band filling lowers the work function and narrowing that grows with $N$ raises it. For the model gate the two balance when $\Delta E_c$ grows by 0.438 eV per unit of $\ln N$. With slower growth, more electrons mean a smaller work function.